# Crystal field, hyperfine coupling and a spin-half defect in SiC

## Question

I am calculating the zero-field spin levels of the positively charged carbon antisite-vacancy pair in SiC: a carbon atom on a silicon site next to a missing carbon atom. My pair lies along the crystal's c axis, and its ground state has electron spin $S=1/2$.

For a spin-1 centre with an axis I would write

$$H_D=D\left[S_z^2-\tfrac13S(S+1)\right].$$

My pair has an axis as well, so I used the same term with $D=1000$ MHz and expected two levels. I get one, twofold degenerate. Is the term too simple? Would a better crystal field, or spin-orbit coupling, separate the two states?

What confuses me more is that adding a $^{13}$C nucleus gives several levels with no magnetic field applied. Does the nucleus act as a small magnet that breaks time-reversal symmetry? If so, why can a tiny nuclear moment do what a crystal field of hundreds of meV cannot?

## Answer

Your calculation is right, and a better crystal field will not change it. The nucleus does produce a splitting, but it does so without breaking time-reversal symmetry. It adds spin states, which its coupling to the electron can separate into several levels. Because $^{13}$C has half-integer spin, it also removes the guarantee that every level is at least twofold.

### The axial term

I give spin energies divided by $h$, in MHz, and use dimensionless spin operators. For $S=1/2$ both values $m=\pm1/2$ give $S_z^2=1/4$, while $S(S+1)/3=1/4$. Therefore

$$H_D=D\left(\tfrac14-\tfrac14\right)=0 .$$

For $S=1$ the subtracted constant is $2/3$. The states $m=\pm1$ lie at $D/3$ and $m=0$ lies at $-2D/3$, a gap of $D$. For $S=3/2$ the constant is $5/4$, the levels are $+D$ and $-D$, and the gap is $2D$. With your $D$ the three spans are 0, 1000 and 2000 MHz. The axis of the defect is the same in each case; what is missing for $S=1/2$ is a second value of $m^2$.

### Could another term do it?

Any Hermitian operator acting within the doublet is a $2\times2$ matrix,

$$H=a+b_x\sigma_x+b_y\sigma_y+b_z\sigma_z ,$$

with real $a$ and $\mathbf b$. Its levels are $a\pm|\mathbf b|$, so a splitting needs $\mathbf b\neq0$.

Time reversal acts on a spin-half as $T=-i\sigma_yK$, where $K$ is complex conjugation. Since $\sigma_x$ and $\sigma_z$ are real and anticommute with $\sigma_y$, they change sign under $T$. The matrix $\sigma_y$ commutes with itself, but $K$ reverses its sign. All three components therefore change sign:

$$THT^{-1}=a-\mathbf b\cdot\boldsymbol\sigma .$$

If the Hamiltonian is unchanged by time reversal, then $\mathbf b=-\mathbf b$, hence $\mathbf b=0$.

A crystal field is a real potential depending on electron positions, so it is unchanged by $T$. Strain and a static electric field only alter that potential. Spin-orbit coupling contains products such as $\mathbf L\cdot\mathbf S$, in which both factors change sign, so it is unchanged too. None of these can split the doublet, whatever their symmetry or strength.

### The same result for all the electrons

The $2\times2$ argument assumes that the doublet has already been isolated. Kramers' theorem does not need that assumption. The matrix $-i\sigma_y$ is real and its square is $-1$, so each electron contributes a factor $-1$ to $T^2$:

$$T^2=(-1)^N$$

for $N$ electrons. Here $N$ is odd. In a simple bond count, the neutral pair has four electrons in dangling bonds, one from the antisite carbon and three from the silicon neighbours of the vacancy. The positive pair has three, and the remaining electrons are paired.

Let $\psi$ have energy $E$. Because $H$ commutes with $T$, the state $T\psi$ also has energy $E$. Suppose it were the same state, $T\psi=c\psi$. Then, since $T$ conjugates numbers,

$$T^2\psi=T(c\psi)=c^*T\psi=|c|^2\psi .$$

But $T^2\psi=-\psi$, and $|c|^2$ cannot be $-1$. So $\psi$ and $T\psi$ are different states, and every level is at least twofold.

A small model shows what a strong crystal field does instead. Put one electron in three p-like orbitals. Let an axial field raise two of them by 500 meV, and add spin-orbit coupling of 10 meV. This illustrates the theorem; it is not a model of the real defect orbitals. The levels, measured from the lowest, are 0, 495.202 and 505.101 meV, each twofold. The field separates orbitals, and spin-orbit coupling separates the upper four states into two pairs, but neither separates the partners of a pair. A magnetic field of 0.1 T does, splitting the ground pair by 0.01157 meV along the axis and by 0.01134 meV across it.

The theorem applies equally to optically excited states of the positive pair. Two optical lines can come from two different orbital levels, and their spacing is not a zero-field splitting of the ground doublet.

### What the nucleus changes

Now include a nucleus of spin $I$. The hyperfine coupling is

$$H_{\rm hf}=\sum_{ij}S_iA_{ij}I_j ,$$

with real $A_{ij}$. Time reversal changes the sign of both $S_i$ and $I_j$, so the product is unchanged. The coupling respects time-reversal symmetry.

What differs is $T^2$. For a spin $I$, time reversal is $e^{-i\pi I_y}K$. In the usual basis $e^{-i\pi I_y}$ is real, so the square is $e^{-2\pi iI_y}=(-1)^{2I}$. For the electron spin and nucleus together,

$$T^2=(-1)^{2S+2I}.$$

With $S=I=1/2$ this is $+1$. The contradiction $|c|^2=-1$ becomes $|c|^2=1$, which is allowed. Degeneracy is no longer guaranteed, though this alone does not prove a splitting. For that we need the levels.

### The four levels

Without coupling, two electron states times two nuclear states give one fourfold level. I take $A$ to be symmetric and use its principal axes:

$$H_{\rm hf}=A_xS_xI_x+A_yS_yI_y+A_zS_zI_z .$$

Insert $S_x=(S_++S_-)/2$ and $S_y=(S_+-S_-)/2i$, with the same forms for $I$. The two transverse products are

$$S_xI_x=\tfrac14(S_+I_++S_+I_-+S_-I_++S_-I_-),$$

$$S_yI_y=-\tfrac14(S_+I_+-S_+I_--S_-I_++S_-I_-).$$

Collecting terms gives

$$H_{\rm hf}=A_zS_zI_z+\tfrac{A_x-A_y}{4}(S_+I_++S_-I_-)+\tfrac{A_x+A_y}{4}(S_+I_-+S_-I_+).$$

Write the electron arrow first. The second term connects $|\uparrow\uparrow\rangle$ with $|\downarrow\downarrow\rangle$, both of which have diagonal energy $A_z/4$. The third connects $|\uparrow\downarrow\rangle$ with $|\downarrow\uparrow\rangle$, both at $-A_z/4$. A $2\times2$ matrix with equal diagonal elements $d$ and real coupling $v$ has levels $d\pm v$, so

$$E=\frac{A_z\pm(A_x-A_y)}4,\qquad E=\frac{-A_z\pm(A_x+A_y)}4 .$$

For $(A_x,A_y,A_z)=(120,170,310)$ MHz these are 65, 90, $-5$ and $-150$ MHz: four separate levels in zero magnetic field.

If the $^{13}$C nucleus is the antisite carbon, it lies on the axis of your pair and the tensor is axial: $A_x=A_y=A_\perp$ and $A_z=A_\parallel$. Take the round values $A_\parallel=300$ MHz and $A_\perp=180$ MHz. Then

- $|\uparrow\uparrow\rangle$ and $|\downarrow\downarrow\rangle$ lie at $A_\parallel/4=75$ MHz;
- $(|\uparrow\downarrow\rangle+|\downarrow\uparrow\rangle)/\sqrt2$ lies at $-A_\parallel/4+A_\perp/2=-75+90=15$ MHz;
- $(|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle)/\sqrt2$ lies at $-A_\parallel/4-A_\perp/2=-75-90=-165$ MHz.

The gaps are 60 MHz from the upper pair to the middle level, 180 MHz from the middle to the lowest, and 240 MHz overall. The upper pair is degenerate because $A_x=A_y$, not because of Kramers' theorem. A tensor with $A_x\neq A_y$ splits it by $|A_x-A_y|/2$.

### Why "a small magnet" misleads

A magnet held in a fixed direction would break time-reversal symmetry. A nuclear spin that belongs to the system is reversed along with the electron.

If you keep only $A_\parallel S_zI_z$, so that the nucleus merely points up or down, you get two doublets at $\pm A_\parallel/4$, 150 MHz apart. The transverse terms, which flip both spins together, produce the single levels at 15 and $-165$ MHz.

In each of those single levels the electron spin is up and down with equal weight, and its mean value is zero. This follows from symmetry. A non-degenerate state is its own time-reversed partner up to a phase, while $\mathbf S$ changes sign, so $\langle\mathbf S\rangle=-\langle\mathbf S\rangle=0$. The same holds for $\mathbf I$. Neither spin feels a static mean field from the other.

As for strength, the crystal field is far larger, but it has no matrix element that could separate the two states. A weak allowed term beats a strong forbidden one.

### When pairs survive

Hyperfine coupling does not remove every degeneracy. For isotropic coupling $A\,\mathbf S\cdot\mathbf I$, let $\mathbf F=\mathbf S+\mathbf I$. Squaring gives

$$\mathbf S\cdot\mathbf I=\tfrac12\left[F(F+1)-I(I+1)-\tfrac34\right].$$

This equals $I/2$ for $F=I+1/2$ and $-(I+1)/2$ for $F=I-1/2$, so the gap is $|A|(I+1/2)$. For $I=1$ there is a gap of $3|A|/2$, but $T^2=-1$ again, and every level is at least twofold even when the tensor is anisotropic.

Two spin-half nuclei also give $T^2=-1$. Add to the example a second nucleus with isotropic coupling $a=10$ MHz. The eight states form four pairs, at $-165.09$, 14.82, 72.76 and 77.50 MHz.

The upper group has split by 4.74 MHz, and this number can be traced. In $|\uparrow\uparrow\rangle$ and $|\downarrow\downarrow\rangle$ the electron has $S_z=\pm1/2$, so to first order the second nucleus shifts the states by $\pm a/4=\pm2.5$ MHz, a gap of 5 MHz. The states shifted down also couple to the middle and lowest levels, each with matrix element $(a/2)/\sqrt2$, whose square is 12.5 MHz². Second-order perturbation theory raises them by $12.5/60+12.5/240=0.26$ MHz, leaving 4.74 MHz.

### With a magnetic field

Let the field lie along the axis, and let $\nu_e$ and $\nu_n$ be the electron and nuclear Zeeman frequencies, entering as $\nu_eS_z-\nu_nI_z$. The levels become

$$E_{\uparrow\uparrow,\downarrow\downarrow}=\tfrac{A_\parallel}{4}\pm\tfrac{\nu_e-\nu_n}{2},\qquad
E_\pm=-\tfrac{A_\parallel}{4}\pm\tfrac12\sqrt{A_\perp^2+(\nu_e+\nu_n)^2}.$$

A stray field of 0.05 mT along the axis, roughly the Earth's field in strength, gives $\nu_e=27.992\times0.05=1.400$ MHz for $g=2$. The upper pair splits linearly, by 1.399 MHz. The middle level moves by about $\nu_e^2/4A_\perp=0.0027$ MHz, because its mean spin is zero and there is no linear shift. The same field across the axis moves it by $-0.0082$ MHz.

In a strong field along the axis, the separation of the electron resonance lines is not, in general, a zero-field gap. There $E_+$ is mainly $|\uparrow\downarrow\rangle$ and $E_-$ mainly $|\downarrow\uparrow\rangle$. The two lines that flip the electron have frequencies $E_{\uparrow\uparrow}-E_-$ and $E_+-E_{\downarrow\downarrow}$. Their difference is

$$(E_{\uparrow\uparrow}+E_{\downarrow\downarrow})-(E_++E_-)=\tfrac{A_\parallel}{2}+\tfrac{A_\parallel}{2}=A_\parallel .$$

At 330 mT along the axis the separation is 300 MHz, compared with zero-field gaps of 60, 180 and 240 MHz.

### How this compares with a real sample

The couplings above are round numbers of the rough size expected for a carbon dangling bond, not measured values for this defect. Your $D=1000$ MHz is of the order found for the spin-1 neutral divacancy in SiC, but is far too large for the spin-3/2 negative silicon vacancy.

The example assumes one isolated nucleus. The second nucleus added above, with its isotropic coupling of $+10$ MHz, moves the levels by up to 2.5 MHz. More distant nuclei broaden mainly the upper pair. The two single levels have zero mean electron spin, so couplings to other nuclei shift them only in second order, provided these couplings are small compared with the gaps to the neighbouring levels (60 MHz at the least in this example). For a pair not aligned with the c axis, the lower symmetry allows $A_x\neq A_y$, and the upper pair can split.

In material of natural isotopic composition, most centres have no nuclear spin on the sites nearest the defect. Consider the antisite carbon, its three carbon neighbours and the three silicon neighbours of the vacancy. With rounded abundances of 1.1% for $^{13}$C and 4.7% for $^{29}$Si, both spin-half, the share with no nuclear spin on these seven sites is $0.989^4\times0.953^3=82.8\%$. In those centres the doublet stays unsplit apart from the effect of more distant nuclei. An odd number of spins on these seven sites occurs in 16.0%. This gives $T^2=+1$ only if all other nuclei are ignored. One more weakly coupled spin-half nucleus turns the sign to $-1$ and makes every level at least twofold, but it leaves the large hyperfine gaps almost unchanged. A $^{13}$C nucleus sits on the antisite itself in about 1.1% of centres, counting those that also have a nuclear spin on another of the seven sites.

Finally, resolved levels do not imply a polarised spin. At 4 K the thermal energy corresponds to about 83,000 MHz, against an overall splitting of 240 MHz. In thermal equilibrium the lowest state holds 25.05% of the population and each of the upper two 24.98%. The remaining values are in the numerical output below.

## Numbers as computed

```
Axial parameter D in comparison: 1000 MHz
Axial-field splitting for S=0.5: 0.0 MHz
Axial-field splitting for S=1.0: 1000.0 MHz
Axial-field splitting for S=1.5: 2000.0 MHz
Orbital model: e level above a level by 500 meV
Orbital model: spin-orbit constant 10 meV
Orbital model: repulsion 800 meV
Orbital model: exchange constant 50 meV
One electron, axial field, six levels (meV): [  0.      0.    495.202 495.202 505.101 505.101]
Largest splitting in a pair, 1, 3, 5 electrons: 2.7e-12 meV
Smallest gap, 2 electrons, low symmetry: 0.0113 meV
Control magnetic field: 0.1 T
Ground doublet splitting in control field: 0.01157 meV
Time reversal squared, one I=1/2: +1
Time reversal squared, one I=1: -1
Time reversal squared, two I=1/2: -1
Rhombic tensor Ax, Ay, Az: 120, 170, 310 MHz
Rhombic tensor levels (MHz): [-150.   -5.   65.   90.]
Example A_par: 300 MHz
Example A_perp: 180 MHz
Example zero-field levels (MHz): [-165.   15.   75.   75.]
Gap, upper pair to middle level: 60.0 MHz
Gap, middle to lowest level: 180.0 MHz
Gap, upper pair to lowest level: 240.0 MHz
Largest mean electron spin, single levels: 1.1e-17
Fixed-magnet picture, gap of two doublets: 150.0 MHz
g factor: 2.00
Electron Zeeman rate: 27.992 MHz/mT
13C Zeeman rate (rounded input): 10.7 MHz/T
Stray field: 0.05 mT
Stray field along axis, upper pair splits: 1.399 MHz
Stray field along axis, middle level shift: 0.00272 MHz
Stray field across axis, middle level shift: -0.00815 MHz
Strong field: 330 mT
Strong-field line separation: 300.0 MHz
Second nucleus coupling: 10 MHz
Levels with second nucleus, each twofold (MHz): [-165.09   14.82   72.76   77.5 ]
Upper group split by second nucleus: 4.74 MHz
Temperature: 4 K
Thermal energy over h: 83346 MHz
Populations, lowest level first: [0.2505  0.24995 0.24977 0.24977]
13C abundance (rounded input): 1.1 %
29Si abundance (rounded input): 4.7 %
Centres with no nuclear spin on 7 sites: 82.8 %
Centres with an odd number of them: 16.0 %
```
